# Polarizing a silicon-29 spin beside a divacancy by optical cycling: a numerical check

```python
"""Nuclear polarization of a silicon-29 spin beside a divacancy in SiC.

Result under test: near the excited-state level anticrossing the pair
|0,down>, |-1,up> flips with lifetime-averaged probability
    p = (1/2) W^2 T^2 / (1 + (W^2 + d^2) T^2),   W = sqrt(2) A_perp / hbar,
(T lifetime, d detuning as angular frequency), and repeated electron reset turns
these flips into nuclear polarization P = population(up) - population(down).
The pair |0,up>, |+1,down> flips with the much smaller probability q.
Reset: m=+-1 goes to 0 with probability r; m=0 goes to +-1 with total
probability s. Loss: P -> (1-loss) P in each cycle.
Units: micro-eV, ns, mT. Basis order: m = +1, 0, -1, each with up, down.
The independent side propagates the six-level density matrix.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

HBAR = sc.hbar / sc.e * 1e15                                   # micro-eV ns
MU_B = sc.physical_constants['Bohr magneton in eV/T'][0] * 1e3  # micro-eV/mT
MU_N = sc.physical_constants['nuclear magneton in eV/T'][0] * 1e3
G_E, G_N = 2.00, -1.11            # electron; silicon-29 (rough)
D_EXC, D_GND = 3.9, 5.6           # zero-field splittings, rough
A_ISO = 0.04                      # hyperfine constant, rough
TAU, DWELL = 15.0, 1000.0         # excited lifetime, mean ground dwell
R, S, LOSS = 0.3, 0.01, 1e-3      # model reset and loss probabilities
TEMPERATURE = 300.0

root = 1 / np.sqrt(2)
sx = root * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex)
sy = root * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
sz = np.diag([1, 0, -1]).astype(complex)
ix = np.array([[0, 1], [1, 0]], complex) / 2
iy = np.array([[0, -1j], [1j, 0]]) / 2
iz = np.diag([0.5, -0.5]).astype(complex)
SPIN = [np.kron(a, np.eye(2)) for a in (sx, sy, sz)]
NUC = [np.kron(np.eye(3), a) for a in (ix, iy, iz)]
PLUS_DOWN, ZERO_UP, ZERO_DOWN, MINUS_UP = 1, 2, 3, 4


def hamiltonian(splitting, field, tensor, tilt_deg=0.0, strain=0.0):
    angle = np.radians(tilt_deg)
    b = field * np.array([np.sin(angle), 0, np.cos(angle)])
    h = splitting * SPIN[2] @ SPIN[2]
    h = h + strain * (SPIN[0] @ SPIN[0] - SPIN[1] @ SPIN[1])
    for i in range(3):
        h = h + G_E * MU_B * b[i] * SPIN[i] - G_N * MU_N * b[i] * NUC[i]
        for j in range(3):
            h = h + tensor[i, j] * SPIN[i] @ NUC[j]
    return h


def averaged_evolution(h, mean_time):
    """Unitary evolution averaged over an exponential waiting time."""
    e, v = np.linalg.eigh(h)
    factor = 1 / (1 + 1j * (e[:, None] - e[None, :]) * mean_time / HBAR)
    return lambda rho: v @ (factor * (v.conj().T @ rho @ v)) @ v.conj().T


def reset_electron(rho, table, coherent):
    """table[new, old]: electron transition probabilities; nucleus untouched."""
    old = rho.reshape(3, 2, 3, 2)
    new = np.zeros_like(old)
    if coherent:
        amp = np.sqrt(np.diag(table))
        new += amp[:, None, None, None] * amp[None, None, :, None] * old
    for a in range(3):
        for b in range(3):
            if a != b or not coherent:
                new[a, :, a, :] += table[a, b] * old[b, :, b, :]
    return new.reshape(6, 6)


def lose_nuclear(rho, loss):
    electron = np.einsum('aibi->ab', rho.reshape(3, 2, 3, 2))
    return (1 - loss) * rho + loss * np.kron(electron, np.eye(2) / 2)


def partial_table(r, s):
    return np.array([[1 - r, s / 2, 0], [r, 1 - s, r], [0, s / 2, 1 - r]])


def electron_fractions(r, s):
    return np.array([s / 2, r, s / 2]) / (r + s)


def make_cycle(h_exc, table, loss, coherent=True, h_gnd=None):
    excite = averaged_evolution(h_exc, TAU)
    rest = averaged_evolution(h_gnd, DWELL) if h_gnd is not None else None

    def cycle(rho):
        rho = reset_electron(excite(rho), table, coherent)
        if rest is not None:
            rho = rest(rho)
        return lose_nuclear(rho, loss)
    return cycle


def polarization(rho):
    return float(np.real(np.trace(2 * NUC[2] @ rho)))


def steady_polarization(cycle):
    t = np.zeros((36, 36), complex)
    for k in range(36):
        unit = np.zeros(36, complex)
        unit[k] = 1
        t[:, k] = cycle(unit.reshape(6, 6)).ravel()
    rows = np.vstack([t - np.eye(36), np.eye(6).ravel()])
    rhs = np.zeros(37, complex)
    rhs[-1] = 1
    rho = np.linalg.lstsq(rows, rhs, rcond=None)[0].reshape(6, 6)
    assert np.max(np.abs(cycle(rho) - rho)) < 1e-9
    return polarization(rho)


def full_cycle(field, r=R, s=S, loss=LOSS, a_exc=None, a_gnd=None,
               tilt_exc=0.0, tilt_gnd=0.0, strain=0.0):
    iso = A_ISO * np.eye(3)
    a_exc = iso if a_exc is None else a_exc
    a_gnd = iso if a_gnd is None else a_gnd
    return make_cycle(hamiltonian(D_EXC, field, a_exc, tilt_exc, strain),
                      partial_table(r, s), loss, True,
                      hamiltonian(D_GND, field, a_gnd, tilt_gnd))


def detunings(field, a_par):
    zeeman = (G_E * MU_B + G_N * MU_N) * field
    return D_EXC - zeeman - a_par / 2, D_EXC + zeeman - a_par / 2


def flip_average(a_perp, detuning):
    w, d = np.sqrt(2) * a_perp * TAU / HBAR, detuning * TAU / HBAR
    return 0.5 * w**2 / (1 + w**2 + d**2)


def flip_general(a_perp, detuning, k_start, k_end, dephasing):
    w, d = np.sqrt(2) * a_perp / HBAR, detuning / HBAR
    g = (k_start + k_end) / 2 + dephasing
    rate = 0.5 * w**2 * g / (g**2 + d**2)
    return k_end * rate / (k_start * k_end + rate * (k_start + k_end))


def resonance_field(a_par):
    return (D_EXC - a_par / 2) / (G_E * MU_B + G_N * MU_N)


B0 = resonance_field(A_ISO)

# Two-level flip probability and its average, from six-level propagation.
axial = np.diag([0.04, 0.04, 0.055])
times = np.linspace(0, 40 * TAU, 200001)
for field in (B0 - 1.0, B0, B0 + 0.4):
    h = hamiltonian(D_EXC, field, axial)
    total = SPIN[2] + NUC[2]
    assert np.max(np.abs(h @ total - total @ h)) < 1e-12
    energy, vec = np.linalg.eigh(h)
    pairs = ((ZERO_DOWN, MINUS_UP), (ZERO_UP, PLUS_DOWN))
    for (start, end), det in zip(pairs, detunings(field, 0.055)):
        w2 = 2 * 0.04**2
        for t in (3.0, 17.0, 60.0):
            direct = abs(expm(-1j * h * t / HBAR)[end, start])**2
            formula = w2 / (w2 + det**2) * np.sin(
                np.sqrt(w2 + det**2) * t / (2 * HBAR))**2
            assert abs(direct - formula) < 1e-10
        amp = sum(vec[end, k] * vec[start, k].conj()
                  * np.exp(-1j * energy[k] * times / HBAR) for k in range(6))
        mean = simpson(abs(amp)**2 * np.exp(-times / TAU) / TAU, x=times)
        assert abs(mean / flip_average(0.04, det) - 1) < 1e-4


def direct_flip(field):
    rho = np.zeros((6, 6), complex)
    rho[ZERO_DOWN, ZERO_DOWN] = 1
    h = hamiltonian(D_EXC, field, A_ISO * np.eye(3))
    return averaged_evolution(h, TAU)(rho)[MINUS_UP, MINUS_UP].real


peak = minimize_scalar(lambda b: -direct_flip(b), bounds=(B0 - 2, B0 + 2.5),
                       method='bounded', options={'xatol': 1e-7})
assert abs(peak.x - B0) < 1e-3

# Full reset: build-up law against repeated density-matrix cycles.
d_minus, d_plus = detunings(B0, A_ISO)
p, q = flip_average(A_ISO, d_minus), flip_average(A_ISO, d_plus)
f_plus, f_zero, f_minus = electron_fractions(R, S)
up = f_zero * p + f_plus * q
down = f_minus * p + f_zero * q
p_full = (1 - LOSS) * (up - down) / (LOSS + (1 - LOSS) * (up + down))
shrink = (1 - LOSS) * (1 - up - down)
fractions = np.array([f_plus, f_zero, f_minus])
full_table = np.repeat(fractions[:, None], 3, axis=1)
h_iso = hamiltonian(D_EXC, B0, A_ISO * np.eye(3))
cycle = make_cycle(h_iso, full_table, LOSS, coherent=False)
rho_start = np.kron(np.diag(fractions), np.eye(2) / 2).astype(complex)
rho = rho_start.copy()
full_history = {}
for n in range(1, 41):
    rho = cycle(rho)
    full_history[n] = polarization(rho)
    assert abs(full_history[n] - p_full * (1 - shrink**n)) < 1e-10


# Field width of polarization for perfect full reset.
def half_width(loss):
    w2 = 2 * A_ISO**2
    energy2 = w2 + (HBAR / TAU)**2 + w2 * (1 - loss) / (2 * loss)
    return np.sqrt(energy2) / (G_E * MU_B + G_N * MU_N)


perfect = np.zeros((3, 3))
perfect[1, :] = 1


def ideal_polarization(field, loss):
    h = hamiltonian(D_EXC, field, A_ISO * np.eye(3))
    return steady_polarization(make_cycle(h, perfect, loss, coherent=False))


def measured_width(function):
    half = function(B0) / 2
    return B0 - brentq(lambda b: function(b) - half, B0 - 28, B0, xtol=1e-6)


# The formula omits q, which matters at the per-cent level here.
width_test = measured_width(lambda b: ideal_polarization(b, 0.01))
assert abs(width_test / half_width(0.01) - 1) < 0.02

# Incomplete reset: the limit depends on the electron, not on hyperfine size.
# Tolerance covers q and ground-state flips, which the formula omits.
limit_by_coupling = []
for a in (0.02, 0.04, 0.08):
    for s in (0.01, 0.1):
        value = steady_polarization(full_cycle(
            resonance_field(a), s=s, loss=0.0,
            a_exc=a * np.eye(3), a_gnd=a * np.eye(3)))
        f = electron_fractions(R, s)
        assert abs(value - (f[1] - f[2]) / (f[1] + f[2])) < 6e-3
        if s == 0.01:
            limit_by_coupling.append(value)
p_limit = (f_zero - f_minus) / (f_zero + f_minus)

# Mean number of cycles to reach |0,up>, for zero s,
# removing arrivals as they occur.
# Tolerance covers the weak flips during ground-state dwell.
mean_cycles = 1 / p + 2 * (1 - R) / R
down_cycles = 1 / p + 1 / R - 1
cycle = full_cycle(B0, s=0.0, loss=0.0)
rho = np.zeros((6, 6), complex)
rho[ZERO_DOWN, ZERO_DOWN] = 1
count = count_down = 0.0
for _ in range(500):
    count += np.trace(rho).real
    count_down += rho[ZERO_DOWN, ZERO_DOWN].real
    rho = cycle(rho)
    rho[ZERO_UP, :] = 0
    rho[:, ZERO_UP] = 0
assert abs(count / mean_cycles - 1) < 0.01
assert abs(count_down / down_cycles - 1) < 0.01
small = 1e-4
drop = (steady_polarization(full_cycle(B0, s=0.0, loss=0.0))
        - steady_polarization(full_cycle(B0, s=0.0, loss=small)))
assert abs(drop / (small * down_cycles) - 1) < 0.02


# Dephasing and unequal decay rates, from the two-level master equation.
def master_flip(detuning, k_start, k_end, dephasing):
    h = np.array([[0, A_ISO * root], [A_ISO * root, detuning]]) / HBAR
    k, one = np.diag([k_start, k_end]), np.eye(2)
    gen = -1j * (np.kron(h, one) - np.kron(one, h.T))
    gen = gen - 0.5 * (np.kron(k, one) + np.kron(one, k))
    gen = gen - dephasing * np.diag([0, 1, 1, 0])
    return k_end * (-np.linalg.solve(gen, np.array([1, 0, 0, 0])))[3].real


k0, k1, dephase = 1 / TAU, 1 / (TAU * (1 - R)), 1 / 10.0
for det in (0.0, 0.07):
    for ka, kb, g in ((k0, k0, dephase), (k0, k1, 0), (k1, k0, dephase)):
        assert abs(master_flip(det, ka, kb, g)
                   - flip_general(A_ISO, det, ka, kb, g)) < 1e-10
p_dephased = flip_general(A_ISO, 0, k0, k0, dephase)
p_forward = flip_general(A_ISO, 0, k0, k1, 0)
p_reverse = flip_general(A_ISO, 0, k1, k0, 0)
flip = np.eye(6)
flip[ZERO_DOWN, ZERO_DOWN] -= master_flip(0, k0, k1, 0)
flip[MINUS_UP, ZERO_DOWN] += master_flip(0, k0, k1, 0)
flip[MINUS_UP, MINUS_UP] -= master_flip(0, k1, k0, 0)
flip[ZERO_DOWN, MINUS_UP] += master_flip(0, k1, k0, 0)
chain = np.kron(partial_table(R, S), np.eye(2)) @ flip
pop = np.linalg.matrix_power(chain, 20000) @ (np.ones(6) / 6)
p_unequal = (f_zero * k1 - f_minus * k0) / (f_zero * k1 + f_minus * k0)
assert abs(pop[0::2].sum() - pop[1::2].sum() - p_unequal) < 1e-8

# Worked example and the effects outside the ideal model.
reference = steady_polarization(full_cycle(B0))
cycle, rho, history = full_cycle(B0), rho_start.copy(), {}
for n in range(1, 51):
    rho = cycle(rho)
    history[n] = polarization(rho)
no_ground = steady_polarization(full_cycle(B0, a_gnd=np.zeros((3, 3))))
axis = np.array([np.sin(np.radians(70)), 0, np.cos(np.radians(70))])
DIPOLAR = 0.002
tensor = (A_ISO - DIPOLAR) * np.eye(3) + 3 * DIPOLAR * np.outer(axis, axis)
tilted = steady_polarization(full_cycle(B0, a_exc=tensor, a_gnd=tensor))
strained = steady_polarization(full_cycle(B0, strain=0.1))
mis = {a: steady_polarization(full_cycle(B0, tilt_exc=a, tilt_gnd=a))
       for a in (0.2, 1.0)}
mis_exc = steady_polarization(full_cycle(B0, tilt_exc=1.0))
mis_gnd = steady_polarization(full_cycle(B0, tilt_gnd=1.0))
width = half_width(LOSS)
width_ideal = measured_width(lambda b: ideal_polarization(b, LOSS))
width_full = measured_width(lambda b: steady_polarization(full_cycle(b)))
high = steady_polarization(full_cycle(B0 + width))
high_no_ground = steady_polarization(
    full_cycle(B0 + width, a_gnd=np.zeros((3, 3))))
assert high > high_no_ground
kt = sc.k * TEMPERATURE / sc.e * 1e6
thermal_n = np.tanh(G_N * MU_N * B0 / (2 * kt))
thermal_e = np.tanh(G_E * MU_B * B0 / (2 * kt))
p_width = np.sqrt(2 * A_ISO**2 + (HBAR / TAU)**2) / (G_E * MU_B + G_N * MU_N)

print(f"excited, ground splitting: {D_EXC}, {D_GND} micro-eV")
print(f"hyperfine constant: {A_ISO} micro-eV")
print(f"g electron, g silicon-29: {G_E}, {G_N}")
print(f"lifetime, ground dwell: {TAU}, {DWELL} ns")
print(f"reset r, s, loss per cycle: {R}, {S}, {LOSS}")
print(f"resonance field: {B0:.3f} mT = {10 * B0:.1f} G")
coupling = A_ISO * root
print(f"pair coupling: {coupling:.5f} micro-eV = "
      f"{coupling / (2 * np.pi * HBAR) * 1e3:.3f} MHz")
print(f"flip angular frequency: {2 * coupling / HBAR:.5f} rad/ns")
print(f"Omega times lifetime: {2 * coupling * TAU / HBAR:.4f}")
print(f"far-pair detuning: {d_plus:.4f} micro-eV")
print(f"flip probability p: {p:.5f}")
print(f"reverse probability q: {q:.3e}")
print(f"electron fractions 0, -1: {f_zero:.5f}, {f_minus:.5f}")
print(f"full reset W up, W down: {up:.5f}, {down:.5f}")
print(f"full reset final P: {p_full:.5f}")
print("full reset P after 1, 5, 10, 20 cycles: "
      + ", ".join(f"{full_history[n]:.4f}" for n in (1, 5, 10, 20)))
print(f"incomplete reset limit, formula: {p_limit:.5f}")
print("limit for A = 0.02, 0.04, 0.08 micro-eV: "
      + ", ".join(f"{v:.4f}" for v in limit_by_coupling))
print(f"mean cycles for zero s, formula and direct: {mean_cycles:.3f}, {count:.3f}")
print(f"cycles begun in 0,down for zero s: {down_cycles:.3f}, {count_down:.3f}")
print(f"mean pumping time for zero s: {mean_cycles * (TAU + DWELL):.0f} ns")
print(f"first-order loss of P for zero s: {LOSS * down_cycles:.5f}")
print(f"complete-model final P: {reference:.5f}")
print("complete-model P after 5, 10, 20, 50 cycles: "
      + ", ".join(f"{history[n]:.4f}" for n in (5, 10, 20, 50)))
print(f"half-width of p in field: {p_width:.3f} mT")
print(f"half-width of P, formula: {width:.3f} mT")
print(f"same, full reset with q: {width_ideal:.3f} mT")
print(f"same, complete model, low side: {width_full:.3f} mT")
print(f"P one formula half-width above resonance: {high:.4f}")
print(f"same without ground hyperfine: {high_no_ground:.4f}")
print(f"P at resonance without ground hyperfine: {no_ground:.5f}")
print(f"P, tensor tilted 70 deg, dipolar {DIPOLAR} micro-eV: {tilted:.5f}")
print(f"P with strain term 0.1 micro-eV: {strained:.5f}")
print(f"P, field tilted 0.2 deg: {mis[0.2]:.4f}")
print(f"P, field tilted 1 deg: {mis[1.0]:.4f}")
print(f"P, 1 deg tilt in excited state only: {mis_exc:.4f}")
print(f"P, 1 deg tilt in ground state only: {mis_gnd:.4f}")
print(f"p with dephasing time 10 ns: {p_dephased:.5f}")
print(f"lifetime of m=-1 in unequal case: {1 / k1:.2f} ns")
print(f"unequal-lifetime p forward, reverse: "
      f"{p_forward:.5f}, {p_reverse:.5f}")
print(f"unequal-lifetime limiting P: {p_unequal:.5f}")
print(f"temperature: {TEMPERATURE:.0f} K")
print(f"thermal nuclear polarization: {thermal_n:.3e}")
print(f"thermal electron scale tanh(g muB B/2kT): {thermal_e:.3e}")
print("checks complete")
```

Output:

```
excited, ground splitting: 3.9, 5.6 micro-eV
hyperfine constant: 0.04 micro-eV
g electron, g silicon-29: 2.0, -1.11
lifetime, ground dwell: 15.0, 1000.0 ns
reset r, s, loss per cycle: 0.3, 0.01, 0.001
resonance field: 33.526 mT = 335.3 G
pair coupling: 0.02828 micro-eV = 6.839 MHz
flip angular frequency: 0.08594 rad/ns
Omega times lifetime: 1.2891
far-pair detuning: 7.7600 micro-eV
flip probability p: 0.31216
reverse probability q: 2.657e-05
electron fractions 0, -1: 0.96774, 0.01613
full reset W up, W down: 0.30209, 0.00506
full reset final P: 0.96391
full reset P after 1, 5, 10, 20 cycles: 0.2967, 0.8108, 0.9396, 0.9633
incomplete reset limit, formula: 0.96721
limit for A = 0.02, 0.04, 0.08 micro-eV: 0.9672, 0.9671, 0.9670
mean cycles for zero s, formula and direct: 7.870, 7.870
cycles begun in 0,down for zero s: 5.537, 5.536
mean pumping time for zero s: 7988 ns
first-order loss of P for zero s: 0.00554
complete-model final P: 0.96175
complete-model P after 5, 10, 20, 50 cycles: 0.6384, 0.8053, 0.9249, 0.9613
half-width of p in field: 0.619 mT
half-width of P, formula: 10.942 mT
same, full reset with q: 10.377 mT
same, complete model, low side: 7.557 mT
P one formula half-width above resonance: 0.9013
same without ground hyperfine: 0.4636
P at resonance without ground hyperfine: 0.96142
P, tensor tilted 70 deg, dipolar 0.002 micro-eV: 0.93066
P with strain term 0.1 micro-eV: 0.96055
P, field tilted 0.2 deg: 0.7433
P, field tilted 1 deg: 0.0538
P, 1 deg tilt in excited state only: 0.0407
P, 1 deg tilt in ground state only: 0.3801
p with dephasing time 10 ns: 0.19966
lifetime of m=-1 in unequal case: 10.50 ns
unequal-lifetime p forward, reverse: 0.31632, 0.22143
unequal-lifetime limiting P: 0.97694
temperature: 300 K
thermal nuclear polarization: -2.269e-08
thermal electron scale tanh(g muB B/2kT): 7.507e-05
checks complete
```
